# Shockley–Ramo in silicon MSM fingers: what if the electrode potential moves?

An electron–hole pair released between two electrodes drives current through the circuit from the moment the carriers move. The Shockley–Ramo theorem gives that current for electrodes held at fixed potentials. This guide drops the fixed potential and finds what changes.

## The model and its signs

Metal fingers are recessed into silicon and connected alternately to electrode 1 (signal) and electrode 2. The premises are:

- Each gap of width $d$ is planar, and the field is confined to the gaps.
- The silicon is a linear, non-conducting dielectric with constant permittivity, and the fields are quasi-static.
- Fixed space charge may be present, but it does not change in time.
- Electrons and holes drift at constant speeds $v_e$ and $v_h$, without diffusion, trapping or recombination.
- There is no dark current.

Electrode 2 sits at $-V_B$ with $V_B>0$. Electrode 1 is connected to ground through a resistance $R$ and has potential $u(t)$. The current $I$ is positive when it flows from the circuit into electrode 1, and $q>0$ is the elementary charge.

The weighting potential $\phi_w$ is the dimensionless potential with electrode 1 at one, electrode 2 at zero and all space charge removed. Its field is $\mathbf E_w=-\nabla\phi_w$, in units of inverse length. With $y$ measured from a signal finger across a gap,

$$\phi_w=1-\frac{y}{d},\qquad E_w=\frac1d .$$

## Where the assumption enters

Green's reciprocity theorem compares the real state with the weighting state. In the weighting state the electrodes carry charges $C$ and $-C$ per unit potential, where $C$ is the capacitance between them. The theorem gives the charge on electrode 1,

$$Q_1=C(u+V_B)-\sum_k q_k\,\phi_w(\mathbf r_k),$$

where the sum includes mobile and fixed charges.

**Predict:** which terms survive a time derivative?

The bias and the fixed charges drop out. While the carriers are in flight,

$$I=\frac{dQ_1}{dt}=C\frac{du}{dt}+i(t),\qquad i(t)=\sum_k q_k\,\mathbf v_k\cdot\mathbf E_w .$$

Setting $du/dt=0$ leaves the Shockley–Ramo current $i$. This is the step that uses the fixed potential.

An electron reaching electrode 1 cancels the charge $+q$ that it has induced there, so its arrival needs no extra current from the circuit. A hole reaches electrode 2 where $\phi_w=0$, so its arrival causes no jump either.

## The pulse at fixed potential

Let the pair appear at $y=x$. The electron moves towards electrode 1 and the hole away from it.

**Predict:** do their currents add or cancel?

They add, because both the charges and the velocities have opposite signs. The contributions are

$$i_e=\frac{qv_e}{d}\ \text{ for }\ 0<t<t_e=\frac{x}{v_e},\qquad
i_h=\frac{qv_h}{d}\ \text{ for }\ 0<t<t_h=\frac{d-x}{v_h}.$$

Their areas are $qx/d$ and $q(d-x)/d$. The total charge is therefore $q$ for every $x$ in the gap.

The mean time of the pulse, weighted by current, is

$$T_0=\frac1q\int t\,i\,dt=\frac{x^2}{2dv_e}+\frac{(d-x)^2}{2dv_h}.$$

Its variance is

$$\sigma_0^2=\frac{x^3}{3dv_e^2}+\frac{(d-x)^3}{3dv_h^2}-T_0^2 .$$

## Let the potential move

Current entering electrode 1 from ground passes through $R$, so $u=-RI$. Substitution gives

$$I+\tau\frac{dI}{dt}=i(t),\qquad \tau=RC .$$

The constant drift speeds keep $i(t)$ independent of $u$.

**Predict:** for a smooth $i(t)$, what does a small $\tau$ do first?

Replacing $I$ by $i$ in the derivative term gives, to first order,

$$I(t)\approx i(t)-\tau\frac{di}{dt}\approx i(t-\tau).$$

The first correction is a delay. The pair's pulse has abrupt edges, however, where $di/dt$ does not exist. Time moments avoid that difficulty.

**Predict:** does the resistor change the collected charge?

Integrate the circuit equation over all time. The current is zero before the pair appears and decays exponentially after the last arrival, so the derivative term integrates to zero:

$$\int I\,dt=\int i\,dt=q .$$

Next multiply the equation by $t$ and integrate by parts. Since $\int t\,(dI/dt)\,dt=-q$, the new mean time is

$$T=T_0+\tau .$$

Multiplying by $t^2$ instead gives $\int t^2I\,dt=\int t^2i\,dt+2\tau qT$. Subtracting the squared mean yields

$$\sigma^2=\sigma_0^2+\tau^2 .$$

Under the stated premises these moment relations hold without an expansion in $\tau$. The charge is unchanged, the mean shifts at first order, and the variance changes at second order. The delay does not depend on $x$.

The waveform confirms this picture. For carrier $k=e,h$, solving the circuit equation gives

$$I_k(t)=\frac{qv_k}{d}
\begin{cases}
1-e^{-t/\tau}, & 0\le t\le t_k,\\
\left(e^{t_k/\tau}-1\right)e^{-t/\tau}, & t>t_k,
\end{cases}$$

and $I=I_e+I_h$. The initial jump of $i$ has become a continuous rise from zero.

## How large is it between the fingers?

For $N$ gaps with finger overlap length $L$ and recess depth $h$, the planar model gives

$$C=\frac{N\varepsilon_r\varepsilon_0Lh}{d}.$$

The static dielectric constant of silicon is $\varepsilon_r=$ 11.7 at 300 K (compiled value, Ioffe Institute). The remaining inputs are assumed parameters of the model:

| Assumed quantity | Value |
|---|---:|
| gap width $d$ | 2 µm |
| number of gaps $N$ | 10 |
| overlap length $L$ | 20 µm |
| recess depth $h$ | 2 µm |
| load resistance $R$ | 50 Ω |
| electron speed $v_e$ | 10⁷ cm/s |
| hole speed $v_h$ | 7 × 10⁶ cm/s |

Place the pair midway, at $x=d/2$. Then

$$T_0=\frac d8\left(\frac1{v_e}+\frac1{v_h}\right).$$

**Predict:** which changes by the larger fraction here, the mean time or the width?

| Model result | Fixed potential | With load |
|---|---:|---:|
| collected charge / $q$ | 1 | 1 |
| mean time | 6.07 ps | 7.11 ps |
| standard deviation | 3.72 ps | 3.86 ps |

The capacitance is 20.7 fF, so the delay is $\tau=$ 1.04 ps. It adds 17.1 % to the mean time. The standard deviation grows by 3.81 %, a smaller fraction.

## One last prediction

Double every gap width, keep the pair midway, and hold the other parameters fixed. What happens to the relative delay $\tau/T_0$?

The capacitance halves while $T_0$ doubles:

$$\frac{\tau}{T_0}=\frac{8RN\varepsilon_r\varepsilon_0Lh}{d^2\left(1/v_e+1/v_h\right)} .$$

The relative delay falls to one quarter, or 4.27 % in this model. The collected charge remains $q$.